# Excess electrons per surface atom on a polarised Au(111) electrode

## Problem

A clean Au(111) electrode stands in a dilute aqueous salt solution. At one particular electrode potential, the potential of zero charge, the metal surface carries no net charge. The electrode is now held 1 V to the negative side of that potential. The integral capacitance of the interface over this range is 20 µF/cm², and the cubic lattice constant of gold is roughly 0.408 nm.

(a) How many excess electrons does the metal hold per atom of its top layer?

(b) Is it reasonable to divide the charge among the atoms of the top layer alone?

(c) How far do the ions in solution, the structure of the surface and electrode reactions move the answer?

## Solution to (a)

**Charge per area.** Let $E$ be the electrode potential against a fixed reference, $E_0$ the potential of zero charge, and $\sigma$ the charge of the metal per unit area. The differential capacitance is $C_{\rm d}=d\sigma/dE$. Since $\sigma(E_0)=0$, integration down to $E=E_0-\Delta E$, with $\Delta E>0$, gives

$$
\sigma=\int_{E_0}^{E_0-\Delta E}C_{\rm d}\,dE'
=-\int_{E_0-\Delta E}^{E_0}C_{\rm d}\,dE'
=-C\,\Delta E .
$$

The last equality defines the integral capacitance $C$: it is the average of $C_{\rm d}$ over the interval. The capacitance therefore need not be constant, provided that the value used is this average. The minus sign says that the metal is negative, so it has an excess of electrons. With $e>0$ the elementary charge, their number per area is

$$
n_e=\frac{|\sigma|}{e}=\frac{C\,\Delta E}{e}.
$$

This counts stored charge. Electrons that cross the interface in a chemical reaction do not belong to it.

**Atoms per area.** Gold is face-centred cubic. Nearest neighbours lie half a face diagonal apart, at the distance

$$
d=\frac{\sqrt2\,a}{2}=\frac{a}{\sqrt2}.
$$

In a (111) plane the atoms form a triangular lattice with this spacing. Its primitive cell is a rhombus with sides $d$ and an angle of 60°, and it contains one atom. The area per atom is

$$
A_1=d^2\sin60^\circ=\frac{a^2}{2}\,\frac{\sqrt3}{2}=\frac{\sqrt3}{4}\,a^2,
\qquad
n_s=\frac1{A_1}=\frac{4}{\sqrt3\,a^2}.
$$

The bulk density leads to the same result. A cube of volume $a^3$ holds four atoms, and neighbouring (111) planes are $a/\sqrt3$ apart. One plane therefore has $(4/a^3)(a/\sqrt3)=4/(\sqrt3a^2)$ atoms per area.

**The ratio.** The number of excess electrons per top-layer atom is

$$
N=\frac{n_e}{n_s}=\frac{C\,\Delta E}{e\,n_s}
=\frac{\sqrt3\,a^2\,C\,\Delta E}{4e}.
$$

For the given values,

$$
|\sigma|=(20\ \text{µF/cm}^2)(1\ \text V)=20\ \text{µC/cm}^2,
$$

$$
n_e=\frac{20\times10^{-6}\ \text{C/cm}^2}{1.602\times10^{-19}\ \text C}
=1.25\times10^{14}\ \text{cm}^{-2}.
$$

The area per atom is $0.433\times(0.408\ \text{nm})^2=0.0721$ nm², so that $n_s=1.39\times10^{15}$ cm$^{-2}$. Hence

$$
N=\frac{1.25\times10^{14}}{1.39\times10^{15}}\approx0.09 .
$$

The answer is roughly one tenth of an electron per surface atom, or one excess electron for about 11 atoms. It is an average over a metal whose electrons are shared; it does not mean that one atom in eleven has become a negative ion. At the same distance on the positive side, and with the same integral capacitance, the surface would lack 0.09 electron per atom.

**Reading the size.** Setting $N=1$ in the formula gives

$$
\Delta E_1=\frac{e\,n_s}{C}=11.1\ \text V .
$$

Water decomposes long before such a polarisation is reached, so this voltage is only a scale. It shows why the charge of an ordinary double layer is a modest fraction of an electron per atom.

The same scale is useful in plating. Depositing one singly charged ion on each surface atom takes the charge $en_s=222$ µC/cm². Charging the double layer through 1 V takes 20 µC/cm², which is 9 % of that. If a deposit of one such layer is measured by the charge passed while the potential moves by a sizeable part of a volt, the charging of the double layer is not negligible.

## Solution to (b)

The ratio $N$ is defined whatever the depth of the charge. Calling it a charge on the surface atoms makes physical sense only if the charge lies close to the surface. A free-electron model gives an estimate of the depth.

Take one mobile electron per gold atom, with bulk density $n=4/a^3$, in a uniform positive background that ends at $x=0$. The metal fills $x>0$. At zero temperature, free electrons with a largest kinetic energy $K$ have the density

$$
n(K)=\frac{(2mK)^{3/2}}{3\pi^2\hbar^3},
$$

where $m$ is the electron mass. In the bulk $K=E_F$, the Fermi energy, so

$$
E_F=\frac{\hbar^2(3\pi^2n)^{2/3}}{2m}=5.52\ \text{eV}.
$$

Where the electrostatic potential exceeds its bulk value by $\phi$, an electron's potential energy is lower by $e\phi$. The total energy of the highest filled state is the same everywhere in equilibrium, so $K=E_F+e\phi$. With $v=e\phi/E_F$ the local density is $n(1+v)^{3/2}$. The net charge density is $-en[(1+v)^{3/2}-1]$, and Poisson's equation becomes

$$
\frac{d^2v}{dx^2}=\frac{ne^2}{\varepsilon_0E_F}\left[(1+v)^{3/2}-1\right].
$$

For small $v$ the bracket is $3v/2$. Then $v''=v/\lambda^2$, with

$$
\lambda=\sqrt{\frac{2\varepsilon_0E_F}{3ne^2}}=0.059\ \text{nm}.
$$

The solution that vanishes in the bulk is proportional to $e^{-x/\lambda}$, and so is the excess charge density. The fraction of charge deeper than one layer spacing, $a/\sqrt3=0.236$ nm, is

$$
e^{-0.236/0.0588}\approx0.018 .
$$

The small-$v$ step can be avoided by solving the full equation numerically as a boundary-value problem. Gauss's law sets the slope at the edge, $|d\phi/dx|=|\sigma|/\varepsilon_0$, and $v$ vanishes deep inside. The fraction beyond depth $x$ is then $v'(x)/v'(0)$, because the charge beyond $x$ is proportional to the field there. This also gives just under 2 %.

Within this model the top layer holds nearly all the excess charge, so its atoms are the natural divisor. The model forbids electrons from spilling out beyond the edge and ignores the d electrons of gold. Its screening length is also much shorter than the Fermi wavelength of the same electron gas, $2\pi/(3\pi^2n)^{1/3}=0.52$ nm, so the local relation between density and potential is used outside its range of validity. The result indicates that the excess charge stays near the surface, which makes the top layer a sensible divisor; the figure of 2 % and the exponential profile should not be taken as quantitative for gold.

## Solution to (c)

**The diffuse layer.** The ions that balance the metal charge do not all sit at the closest possible distance. Suppose now that 20 µF/cm² belongs only to the compact layer between the metal and the nearest ions; call it $C_H$ and take it as constant. The remaining ions form a diffuse layer in series with it.

Let the salt have singly charged ions, each with bulk number density $n_0$. Let $\varphi$ be the potential in the solution relative to its bulk, and let $u=-e\varphi/k_BT$, which is positive near a negative electrode. Divide the solution into cells of volume $b^3$, each holding one ion or none, where $b$ is the diameter of a hydrated ion. In equilibrium the ratio of filled to empty cells changes by a Boltzmann factor. If $r$ is the density of empty cells relative to its bulk value, then

$$
n_+=n_0\,r\,e^{u},\qquad n_-=n_0\,r\,e^{-u}.
$$

The cells have total density $1/b^3$, so

$$
\frac1{b^3}=r\left(\frac1{b^3}-2n_0\right)+2n_0\,r\cosh u .
$$

Multiplying by $b^3$, writing $\nu=2n_0b^3$ for the filled fraction in the bulk, and using $\cosh u-1=2\sinh^2(u/2)$ gives

$$
r=\frac1{1+2\nu\sinh^2(u/2)} .
$$

The charge density is $\rho=e(n_+-n_-)=2en_0r\sinh u$. With permittivity $\varepsilon$, Poisson's equation $\varphi''=-\rho/\varepsilon$ becomes

$$
u''=\frac{1}{\lambda_D^2}\,\frac{\sinh u}{1+\nu(\cosh u-1)},
\qquad
\lambda_D=\sqrt{\frac{\varepsilon k_BT}{2n_0e^2}} .
$$

Multiply by $u'$ and integrate from the bulk, where $u=u'=0$. The numerator on the right is the derivative of the denominator divided by $\nu$, so

$$
\frac{u'^2}{2}=\frac1{\lambda_D^2\nu}\ln\!\left[1+2\nu\sinh^2(u/2)\right].
$$

By Gauss's law the metal charge balancing this layer is $|\sigma|=(\varepsilon k_BT/e)\,|u'|$ at its inner edge. Writing $u_s$ for the value of $u$ there,

$$
|\sigma|=\frac{\varepsilon k_BT}{e\lambda_D}
\sqrt{\frac2\nu\ln\!\left[1+2\nu\sinh^2(u_s/2)\right]} .
$$

For point ions $\nu\to0$. The logarithm reduces to its argument's small term, and the root becomes $2\sinh(u_s/2)$.

The compact layer takes the rest of the voltage and carries the same charge:

$$
|\sigma|=C_H\left(\Delta E-\frac{k_BT}{e}u_s\right).
$$

These two expressions for $|\sigma|$ fix $u_s$, which is found numerically. For 0.1 mol/L salt at 298 K and a relative permittivity of roughly 78.5, $\lambda_D=0.96$ nm. Point ions give a diffuse drop of 0.116 V, and therefore

$$
|\sigma|=20\times(1-0.116)=17.7\ \text{µC/cm}^2,\qquad N=0.080 .
$$

This is 12 % below the estimate in (a). The drop is small because, at large charge, $2\sinh(u_s/2)\approx e^{u_s/2}$: for point ions the diffuse drop grows only logarithmically with the charge, while the compact drop grows in proportion to it.

Point ions would, however, reach a concentration of $0.1\,e^{u_s}\approx9.3$ mol/L at the inner edge. Ions with a hydrated diameter of roughly 0.6 nm, one per cubic cell, cannot exceed 7.7 mol/L. Finite size therefore matters locally. With $\nu=0.026$ the diffuse drop rises to 0.131 V and $N$ falls to 0.078. The crowding is severe at the wall, but for this ion size, and with the bulk permittivity kept up to the wall, it changes the total charge by less than 2 %. Both assumptions are rough. Ions of 0.8 nm would lower the charge by about 4 % relative to point ions; with a relative permittivity of 40 in the diffuse layer as well, the reduction relative to point ions in the same medium would be about 8 %.

If 20 µF/cm² is the integral capacitance of the whole interface, as the problem states, the diffuse layer is already included and the correction must not be applied again.

**Which capacitance?** The series model also shows what goes wrong if a differential capacitance measured at zero charge is multiplied by 1 V. For small $u_s$ the point-ion law becomes $|\sigma|=(\varepsilon/\lambda_D)(k_BTu_s/e)$, so the diffuse capacitance at zero charge is $\varepsilon/\lambda_D$, about 72 µF/cm². In series with 20 µF/cm² this makes

$$
\left(\frac1{20}+\frac1{72}\right)^{-1}\approx15.7\ \text{µF/cm}^2 .
$$

The product with 1 V is 15.7 µC/cm², which is 11 % below the 17.7 µC/cm² that the same model really stores.

**Surface structure.** A reconstructed Au(111) surface packs 23 atoms into the length of 22 ideal sites along one direction. At fixed $C$ and $\Delta E$, the charge is shared among more atoms, and $N=0.090\times22/23=0.086$. Roughness acts through the definition of area. If the true area is 1.10 times the geometric area, and the 20 µF/cm² was quoted per geometric area, the value per true area is smaller by that factor and $N=0.090/1.10=0.082$.

**A few cases.** All rows have $\Delta E=1$ V. Except in the first and third rows, the stated capacitance is 20 µF/cm².

| Case | $N$ |
|---|---:|
| Integral capacitance 15 µF/cm² | 0.067 |
| Integral capacitance 20 µF/cm² | 0.090 |
| Integral capacitance 30 µF/cm² | 0.135 |
| Compact layer plus diffuse point ions | 0.080 |
| Compact layer plus diffuse finite ions | 0.078 |
| Reconstructed surface | 0.086 |
| Capacitance per geometric area, roughness 1.10 | 0.082 |

The corrections are alternatives applied one at a time. The first three rows show the largest spread, because $N$ is proportional to $C$ and the capacitances chosen there differ by up to a factor of two.

**Electrode reactions.** The potential of zero charge of Au(111) is roughly 0.5 V against the standard hydrogen electrode, so the polarised electrode stands near −0.5 V. Hydrogen evolution consumes one proton per electron. Each unit of pH lowers the chemical potential of the protons by $k_BT\ln10$, so for hydrogen gas at standard pressure the equilibrium potential is

$$
E_{\rm H}=-\frac{k_BT\ln10}{e}\,\text{pH},
$$

which is −0.41 V at pH 7 and −0.77 V at pH 13. At pH 7 the electrode is about 0.09 V beyond equilibrium, so hydrogen evolution is allowed, at a rate that this energy balance does not tell. At pH 13 it is not driven under these conditions, if the potential of zero charge is held at the same value. In acid the driving force is larger than at pH 7. On the positive side, 1 V from zero charge means about +1.5 V, where a gold surface in water is liable to oxidise.

A reaction current does not by itself spoil the formula for stored charge, but it spoils a measurement that counts all the charge passed. A leakage of 1 µA/cm² delivers 20 µC/cm², as much as the double layer holds, in

$$
t=\frac{20\ \text{µC/cm}^2}{1\ \text{µA/cm}^2}=20\ \text s .
$$

**The real interface.** A capacitance of a few tens of µF/cm² is a reasonable rough scale for gold in aqueous salt, and 20 µF/cm² lies within it. The assumption most open to doubt is that one such number serves for a whole volt. Ions that bind to the gold, and water that responds to the field, make the capacitance depend on potential and on the salt. The field is indeed large: with a rough relative permittivity of 6, a parallel-plate layer of 20 µF/cm² is $\varepsilon_r\varepsilon_0/C=0.27$ nm thick, and 1 V across it is 38 MV/cm. A linear dielectric law cannot be taken for granted there. An integral capacitance between 15 and 30 µF/cm² would place $N$ between about 0.07 and 0.13. "Roughly one tenth" is thus as precise as the given information deserves.

Numerical values quoted here were computed with a short program.
